**Question.** An implanted silicon wafer carries an amorphous surface layer. In a furnace the crystal beneath it grows upward into the layer at 1 nm/s, and latent heat is released at the moving interface. How large a temperature difference is needed to conduct this heat through the 0.5 mm wafer, how does it scale, and does it affect the growth?

**Answer.** The difference follows from the heat released per unit area and time, and from the conductivity of the hot crystal. Two other temperature differences must be kept apart from it: the rise of the whole wafer above its surroundings, and any gradient imposed by the heater.

**The heat flux**

Let the interface be flat and advance at speed v. In a time dt, an area A of it converts the volume A v dt from amorphous to crystalline. With n atoms per volume and an enthalpy e released per atom, the heat is n e A v dt. Dividing by A dt gives the flux

q = n e v.

The atom density follows from the mass density ρ, the molar mass M and Avogadro's number N_A. With ρ = 2330 kg/m³ and M = 28.085 g/mol,

n = ρN_A/M = 5.00×10²⁸ m⁻³.

A rough value for the crystallization enthalpy is e = 0.13 eV per atom, or 2.08×10⁻²⁰ J. The latent heat per volume is then n e = 1.04×10⁹ J/m³, and at v = 10⁻⁹ m/s

q = (1.04×10⁹ J/m³)(10⁻⁹ m/s) = 1.04 W/m².

The energy density is large, but the interface moves so slowly that the flux is small.

**The drop across the wafer**

Suppose first that all the heat leaves through the back face. Measure x from the front, where the interface lies, to the back at x = d. The amorphous layer is taken as 100 nm thick, so the interface position changes the conduction length by at most 100 nm in 0.5 mm, or 0.02%, and can be ignored.

In a steady state no heat accumulates in the crystal, so the same flux q crosses every plane. Fourier's law, with k the thermal conductivity, reads

q = −k dT/dx.

The minus sign says that heat flows toward lower temperature. For constant k, integration from 0 to d gives q d = k[T(0) − T(d)], and therefore

ΔT = T(0) − T(d) = q d/k = n e v d/k.

At 870 K a rough conductivity of crystalline silicon is k = 40 W/(m K). Hence

ΔT = (1.04 W/m²)(5×10⁻⁴ m)/(40 W/(m K)) = 1.3×10⁻⁵ K = 13 µK.

The drop is proportional to the growth speed, the wafer thickness and the enthalpy per atom, and inversely proportional to the conductivity. Letting e range from 0.12 to 0.14 eV and k from 30 to 45 W/(m K), with v, d and n held fixed, gives 11 to 19 µK. The order of magnitude, 10 µK, survives these uncertainties.

**Why a steady profile may be used**

Let u(x,t) be the difference between the actual temperature and the steady profile. With c the specific heat, it obeys

ρc ∂u/∂t = k ∂²u/∂x².

The flux entering at the front is already carried by the steady profile, so ∂u/∂x = 0 there. If the back is held at a fixed temperature, u = 0 at x = d. Both conditions are met by cos(κx) when κd is an odd multiple of π/2. Inserting cos(κx) exp(−t/τ) into the equation gives 1/τ = ακ², where α = k/(ρc). The slowest mode has κ = π/(2d), so

τ = 4d²/(π²α).

With c = 900 J/(kg K), a rough value, α = 1.91×10⁻⁵ m²/s and τ = 5.3 ms. The 100 nm layer takes 100 s to regrow, so the profile is steady during nearly all of the growth.

There is also a condition on the atomic scale. Along a cube axis, silicon has atomic layers spaced by a quarter of the lattice constant 0.5431 nm, so one layer takes 0.136 s to grow. That is longer than τ. If each layer crystallized in a sudden burst, the flux would pulse and the steady formula would give no more than its time average. The estimate therefore assumes that atoms attach at many places, at unrelated times. On a patch of area d², the number joining during τ is n v d²τ = 6.6×10¹⁰, enough for such an average to be meaningful.

**The limit of fast growth**

The steady formula fails when the layer is consumed before the profile has formed. For a layer of thickness s this happens near v = s/τ, which is 19 µm/s for s = 100 nm. Inserting this speed into the steady formula gives

n e (s/τ) d/k = (π²/4) n e s/(ρcd),

because 1/τ = π²k/(4ρcd²). The conductivity has cancelled. The factor n e s/(ρcd) is the temperature rise of the whole wafer if it stored all the latent heat of the layer. Here it is 0.099 K, so the formula reaches about 0.24 K at the edge of its range.

To see what happens beyond that edge, start from a uniform wafer. Then u(x,0) = −(q/k)(d − x), the negative of the steady profile. Its expansion in the cosine modes needs the integral of (d − x)cos(κx) from 0 to d, which is 1/κ² after one integration by parts, since cos(κd) = 0. Dividing by the normalization d/2 gives the coefficient −(q/k)·2/(dκ²). At x = 0, with κ = jπ/(2d), the fraction of the steady drop reached at time t is

f(t) = 1 − (8/π²) Σ exp(−j²t/τ)/j², j = 1, 3, 5, …

At ten times the limiting speed the layer lasts for τ/10, and the sum gives f = 0.23. The steady formula would then overstate the drop at the end of growth by a factor of about four. The actual drop still increases with speed: it is 0.17 K at the limiting speed, where f = 0.70, and 0.56 K at ten times that speed. This comparison keeps the material constants and the fixed back temperature unchanged. Undoped silicon reaches 19 µm/s only near 1200 K, where k is roughly 26 W/(m K), so these numbers show the trend rather than real values.

**Heat leaving through both faces**

A wafer in a furnace can also radiate from both sides. Let the surroundings act as a black enclosure at T = 870 K, and let a face be warmer by a small amount θ. Its net radiated flux, with emissivity ε and Stefan–Boltzmann constant σ, is

εσ[(T + θ)⁴ − T⁴] ≈ 4εσT³θ = hθ.

For a rough ε = 0.7, h is about 105 W/(m² K). An undoped wafer of this thickness is still partly transparent at 870 K, so its emissivity is nearer 0.6 and falls further at lower temperature; h changes in proportion. Conduction through furnace gas is neglected; a gas path of 5 to 20 mm would add roughly 3 to 12 W/(m² K) to h. Call the rises of the front and back faces θ₁ and θ₂. In the steady state all released heat is radiated, and what the back radiates must have crossed the wafer:

q = hθ₁ + hθ₂,
k(θ₁ − θ₂)/d = hθ₂.

Define B = hd/k. The second equation gives θ₁ = (1 + B)θ₂. The first then becomes q = hθ₂(2 + B), so

θ₁ − θ₂ = Bθ₂ = Bq/[h(2 + B)] = (q d/k)/(2 + B).

Here B = 0.0013, and the drop is 6.5 µK. The crystal conducts so well compared with the radiating surfaces that the two faces share the heat almost equally, and half of it has to cross the wafer. The result for one-sided heat removal is thus the larger of the two cases.

**The larger rise of the whole wafer**

The first balance also gives the mean rise of the wafer. Because the profile is linear, the mean is half the sum of the face values:

(θ₁ + θ₂)/2 = q/(2h) ≈ 5.0 mK.

This is about 380 times the one-sided drop of 13 µK. Getting the heat out of the surfaces needs a much larger temperature difference than getting it through the crystal.

The rise takes time to build up. With nearly uniform temperature, the energy balance per area is

ρcd dθ/dt = q − 2hθ,

so the relaxation time is ρcd/(2h) = 5.0 s. This is still short compared with the 100 s of regrowth. Without any loss, the wafer would warm by the 0.099 K found above.

**Does the heat affect the growth?**

Regrowth is thermally activated. Near 870 K its speed can be written v = v₀ exp[−E/(k_BT)], with k_B Boltzmann's constant and E about 2.7 eV. Taking the logarithm and differentiating gives

(1/v) dv/dT = E/(k_BT²) = 4.1% per kelvin.

A change of 13 µK alters the speed by 5×10⁻⁷ of its value, and the mean rise of 5.0 mK by 2×10⁻⁴. Latent heat therefore gives no appreciable feedback on growth under these conditions. In a batch furnace a wafer faces neighbours that release the same heat, so it loses less than to a black enclosure, and its rise lies between 5.0 mK and the no-loss value of 0.099 K, depending on wafer diameter and spacing. Even the upper bound changes the speed by only 0.4%. That bound is proportional to the layer thickness: for a 1 µm layer it is about 1 K and 4%.

The same sensitivity governs how ΔT scales with furnace temperature. Since ΔT is proportional to v/k, it grows by about 4% per kelvin near 870 K from the speed alone.

A heater can produce a much larger gradient. Suppose lamps heat the front, the light is absorbed near that face, and the back radiates to cold surroundings. The flux crossing the wafer is then εσT⁴ = 2.3×10⁴ W/m², and the drop is 0.28 K. If a thermometer reads the back face, the front grows about 1.2% faster than that reading implies. The latent heat adds to this flux. Radiation from a back face at fixed temperature cannot carry the addition, so let some extra cooling at the back remove it and hold the temperature there. A small extra flux δq then raises the front by d δq/k, where k is taken at the front temperature. Since k changes very little over 0.28 K, the latent heat adds its own 13 µK. The microkelvin drop is thus a contribution to the total difference, not the total itself.

**Comparison with real wafers**

The chosen conditions resemble a furnace anneal of undoped silicon near 600 °C, where growth along a cube axis has a speed of roughly 1 nm/s. They assume a constant furnace temperature. While a wafer is heated through both faces at a rate β, the heat equation gives k d²T/dx² = ρcβ, so its mid-plane lags the faces by ρcβd²/(8k). At 10 K/min this is 0.27 mK, about 20 times the latent-heat drop. Doping and crystal orientation can change the speed considerably, and the drop changes in proportion. A thicker wafer of 0.8 mm would give 21 µK with the other values held fixed.

A wafer may also be implanted in a pattern, which breaks the assumption of one-dimensional flow. With the back held at a fixed temperature, each part of the heat source can only warm the wafer. Removing parts of a uniform source therefore lowers the latent-heat rise, and 13 µK remains an upper limit as long as each patch regrows only from below. Patches not much wider than they are deep also regrow from their sides, which adds interface area. For stripes 100 nm wide and 100 nm deep, separated by 100 nm gaps, sidewalls moving at the same speed raise the initial mean flux by a factor of 1.5 and the drop to about 20 µK. The sidewall speed depends on orientation. If it is a fraction r of the bottom speed, the factor is 0.5 + r, so these stripes exceed 13 µK only for r above 0.5.

Two resistances near the interface were also left out. If the full flux crossed the 100 nm amorphous layer, with a rough conductivity of 1.5 W/(m K), it would need 0.07 µK. An interface resistance of 10⁻⁸ m² K/W, again a rough value, would add 0.01 µK. Both are small beside the drop in the crystal, whose path is 5000 times longer than the amorphous layer.
